# Why a trapped volume needs 4600 seconds to lose its gas load: test program

```python
# Result under test: a trapped volume V leaking through a constant
# conductance C has a gas load Q = Q0 exp(-t C/V), so a hundredfold fall
# takes (V/C) ln(100), about 4600 s for V = 0.1 cm3 and C = 1e-7 L/s.
# Symbols: p trapped pressure (Torr), Q load (Torr L/s), S pump speed (L/s),
# d and length: diameter and length of the leak channel (m), eta viscosity.
# Limits tested: viscous flow, wall outgassing, finite pumping speed.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

volume = 0.1e-3            # L
conductance = 1e-7         # L/s
p_start = 1.0              # Torr
pump_speed = 100.0         # L/s
temperature = 293.0        # K
bake_temperature = 423.0   # K
mass = 28.0134 * const.atomic_mass
eta = 1.76e-5              # Pa s, rough value for nitrogen
length = 1e-3              # m
hole_diameter = 0.5        # cm
outgas_rate = 1e-10        # Torr L/(s cm2), rough value
monolayer = 1e15           # molecules/cm2, rough value
torr = const.torr
kT = const.k * temperature
p_atm = const.atm / torr

# Main result and its numerical counterpart
tau = volume / conductance
t100 = tau * np.log(100)
load_start = conductance * p_start


def fall_time(load, p0, source=0.0, factor=100.0):
    """Integrate V dp/dt = source - load(p) until load drops by factor."""
    target = load(p0) / factor

    def event(t, y):
        return load(y[0]) / target - 1.0
    event.terminal = True
    sol = solve_ivp(lambda t, y: [(source - load(y[0])) / volume],
                    (0, 2e4), [p0], events=event, method="DOP853",
                    rtol=1e-10, atol=1e-13, max_step=50.0)
    assert len(sol.t_events[0]) == 1
    return sol.t_events[0][0], sol.y_events[0][0][0]


def constant_load(p):
    return conductance * p


t_numeric, p_end = fall_time(constant_load, p_start)
assert abs(t_numeric / t100 - 1) < 1e-6
assert round(t100, -2) == 4600
released = quad(lambda t: load_start * np.exp(-t / tau), 0, t100)[0]
assert abs(released / (volume * (p_start - p_end)) - 1) < 1e-6

# A constant chamber pressure leaves the decay time of the net load alone
p_back = 0.05
t_back, p_end_back = fall_time(lambda p: conductance * (p - p_back), p_start)
assert abs(t_back / t100 - 1) < 1e-6
assert p_end_back > 5 * p_end

# Finite pumping speed, tested where the correction is large
weak_pump = 10 * conductance
small_chamber = volume / 1000
matrix = np.array([
    [-conductance / volume, conductance / volume],
    [conductance / small_chamber,
     -(conductance + weak_pump) / small_chamber]])
slow_rate = np.min(-np.linalg.eigvals(matrix).real)
rate_formula = 1 / tau / (1 + conductance / weak_pump)
assert abs(slow_rate / rate_formula - 1) < 1e-3
assert abs(slow_rate * tau - 1) > 0.05

# Leak diameter from the molecular conductance of a long round channel
mean_speed = np.sqrt(8 * kT / (np.pi * mass))
d = (12 * length * conductance * 1e-3 / (np.pi * mean_speed)) ** (1 / 3)
# Independent road: random walk of cosine-law flights between the walls
n = 600
alpha = ((np.arange(n) + 0.5) * np.pi / n)[:, None]
phi = ((np.arange(n) + 0.5) * np.pi / n - np.pi / 2)[None, :]
normal = np.sin(alpha) * np.cos(phi)
weight = normal * np.sin(alpha)
chord = d * normal / np.sin(alpha) ** 2
mean_chord = np.sum(weight * chord) / np.sum(weight)
mean_z2 = np.sum(weight * (chord * np.cos(alpha)) ** 2) / np.sum(weight)
inverse_speed = (quad(lambda x: x**2 * np.exp(-x*x/2), 0, 12)[0]
                 / quad(lambda x: x**3 * np.exp(-x*x/2), 0, 12)[0]
                 / np.sqrt(kT / mass))
diffusion = mean_z2 / (2 * mean_chord * inverse_speed)
walk_conductance = diffusion * np.pi * d**2 / 4 / length * 1e3
assert abs(walk_conductance / conductance - 1) < 1e-4
assert abs(diffusion / (mean_speed * d / 3) - 1) < 1e-4

# Knudsen interpolation, a fit good only to several per cent:
# local conductance divided by its molecular value
viscous_slope = 12 * d * torr / (128 * eta * mean_speed)   # 1/Torr
slip = np.sqrt(mass / kT) * d * torr / eta                 # 1/Torr
slip_low = 1.235 * slip
profile_flow = quad(lambda x: 2 * np.pi * x * (1 - x*x), 0, 1)[0]
poiseuille = profile_flow * (d/2)**4 * torr / (4*eta*length) * 1e3
assert abs(poiseuille / (viscous_slope * conductance) - 1) < 1e-8


def local_ratio(p):
    return viscous_slope * p + (1 + slip * p) / (1 + slip_low * p)


def knudsen_load(p):
    ratio = slip / slip_low
    slip_part = ratio * p + (1 - ratio) * np.log1p(slip_low * p) / slip_low
    return conductance * (viscous_slope * p**2 / 2 + slip_part)


for p in (0.1, 1.0, 50.0, p_atm):
    direct = conductance * quad(local_ratio, 0, p)[0]
    assert abs(knudsen_load(p) / direct - 1) < 1e-7


def emptying_time(p_high, p_low):
    return quad(lambda u: volume * np.exp(u) / knudsen_load(np.exp(u)),
                np.log(p_low), np.log(p_high))[0]


t_low, _ = fall_time(knudsen_load, 1e-3)
assert abs(t_low / t100 - 1) < 1e-3
t_knudsen, _ = fall_time(knudsen_load, p_start)
assert abs(t_knudsen / t100 - 1) < 0.02
t_atm, p_atm_end = fall_time(knudsen_load, p_atm)
p_root = brentq(lambda p: knudsen_load(p) - knudsen_load(p_atm) / 100,
                1e-3, p_atm)
assert abs(p_root / p_atm_end - 1) < 1e-5
assert abs(emptying_time(p_atm, p_root) / t_atm - 1) < 1e-5
assert t_atm < 0.5 * t100
t_reach_start = emptying_time(p_atm, p_start)

# Wall outgassing
hole_depth = volume * 1e3 / (np.pi * hole_diameter**2 / 4)
wall_area = np.pi * hole_diameter * (hole_depth + hole_diameter / 2)
wall_load = outgas_rate * wall_area
t_wall = tau * np.log((load_start - wall_load)
                      / (load_start / 100 - wall_load))
t_wall_numeric, _ = fall_time(constant_load, p_start, wall_load)
assert abs(t_wall_numeric / t_wall - 1) < 1e-6
t_both, _ = fall_time(knudsen_load, p_start, wall_load)
gas_molecules = p_start * torr * volume * 1e-3 / kT
layer_ratio = monolayer * wall_area / gas_molecules

# Other neglected effects
free_path = np.pi * eta * mean_speed / (4 * p_start * torr)
channel_ratio = np.pi * d**2 / 4 * length * 1e3 / volume
transit = length**2 / (2 * diffusion)
mixing = (hole_diameter * 0.01 / 2)**2 / (mean_speed * free_path / 3)
assert max(transit, mixing) < 1e-3 * tau
t_bake = t100 * np.sqrt(temperature / bake_temperature)
flow_atm = knudsen_load(p_atm) * torr * 1e-3
reynolds = 4 * flow_atm * mass / kT / (np.pi * d * eta)
sound = np.sqrt(1.4 * kT / mass)
exit_ratio = flow_atm / (np.pi * d**2 / 4 * sound) / const.atm
assert reynolds < 2000 and exit_ratio < 0.1

print(f"trapped volume: {volume:.1e} L")
print(f"conductance: {conductance:.1e} L/s")
print(f"time constant V/C: {tau:.1f} s")
print(f"ln 100: {np.log(100):.4f}")
print(f"hundredfold time, formula: {t100:.1f} s")
print(f"hundredfold time, integrated: {t_numeric:.1f} s")
print(f"hundredfold time: {t100/3600:.3f} h")
print(f"tenfold time: {tau*np.log(10):.1f} s")
print(f"load reduction at 4600 s: {np.exp(4600/tau):.2f} times")
print(f"starting pressure: {p_start:.2f} Torr")
for t in (0.0, tau, tau * np.log(10), t100):
    print(f"load at {t:.0f} s: {load_start*np.exp(-t/tau):.3e} Torr L/s")
print(f"gas released by then: {released:.3e} Torr L")
print(f"pumping speed: {pump_speed:.0f} L/s")
print(f"chamber pressure share, start: {load_start/pump_speed:.2e} Torr")
print(f"chamber pressure share, end: {load_start/100/pump_speed:.2e} Torr")
print(f"back-pressure correction C/S: {conductance/pump_speed:.1e}")
print(f"test back-pressure: {p_back:.3f} Torr")
print(f"net-load time with it: {t_back:.1f} s")
print(f"trapped pressure then: {p_end_back:.4f} Torr")
print(f"gas temperature: {temperature:.0f} K")
print(f"molecular mass: {mass/const.atomic_mass:.4f} u")
print(f"mean molecular speed: {mean_speed:.1f} m/s")
print(f"viscosity (rough input): {eta*1e6:.1f} uPa s")
print(f"channel length: {length*1e3:.1f} mm")
print(f"channel diameter: {d*1e6:.2f} um")
print(f"conductance from wall flights: {walk_conductance:.4e} L/s")
print(f"mean free path at start: {free_path*1e6:.1f} um")
print(f"Knudsen number at start: {free_path/d:.2f}")
print(f"time with transitional flow (rough fit): {t_knudsen:.0f} s")
print(f"hole diameter: {hole_diameter*10:.1f} mm")
print(f"hole wall area: {wall_area:.2f} cm2")
print(f"outgassing (rough input): {outgas_rate:.1e} Torr L/(s cm2)")
print(f"wall load: {wall_load:.2e} Torr L/s")
print(f"time with wall load: {t_wall:.0f} s")
print(f"time with wall load and transitional flow (rough fit): {t_both:.0f} s")
print(f"monolayer (rough input): {monolayer:.1e} molecules/cm2")
print(f"monolayer / trapped gas molecules: {layer_ratio:.2f}")
print(f"channel volume / trapped volume: {channel_ratio:.1e}")
print(f"channel transit time: {transit*1e3:.2f} ms")
print(f"hole mixing time: {mixing*1e3:.2f} ms")
print(f"hundredfold time at {bake_temperature:.0f} K: {t_bake:.0f} s")
print(f"atmospheric pressure: {p_atm:.0f} Torr")
print(f"Knudsen number at atmosphere: {free_path*p_start/p_atm/d:.4f}")
print(f"local conductance ratio there: {local_ratio(p_atm):.2f}")
print(f"load at atmosphere: {knudsen_load(p_atm):.2e} Torr L/s")
print(f"hundredfold time from atmosphere (rough fit): {t_atm:.0f} s")
print(f"trapped pressure at that time: {p_atm_end:.1f} Torr")
print(f"time from atmosphere to start (rough fit): {t_reach_start:.0f} s")
print(f"Reynolds number at atmosphere: {reynolds:.2f}")
print(f"sonic exit / inlet pressure: {exit_ratio:.4f}")
print("checks complete")
```

Running it gives:

```
trapped volume: 1.0e-04 L
conductance: 1.0e-07 L/s
time constant V/C: 1000.0 s
ln 100: 4.6052
hundredfold time, formula: 4605.2 s
hundredfold time, integrated: 4605.2 s
hundredfold time: 1.279 h
tenfold time: 2302.6 s
load reduction at 4600 s: 99.48 times
starting pressure: 1.00 Torr
load at 0 s: 1.000e-07 Torr L/s
load at 1000 s: 3.679e-08 Torr L/s
load at 2303 s: 1.000e-08 Torr L/s
load at 4605 s: 1.000e-09 Torr L/s
gas released by then: 9.900e-05 Torr L
pumping speed: 100 L/s
chamber pressure share, start: 1.00e-09 Torr
chamber pressure share, end: 1.00e-11 Torr
back-pressure correction C/S: 1.0e-09
test back-pressure: 0.050 Torr
net-load time with it: 4605.2 s
trapped pressure then: 0.0595 Torr
gas temperature: 293 K
molecular mass: 28.0134 u
mean molecular speed: 470.6 m/s
viscosity (rough input): 17.6 uPa s
channel length: 1.0 mm
channel diameter: 9.33 um
conductance from wall flights: 1.0000e-07 L/s
mean free path at start: 48.8 um
Knudsen number at start: 5.23
time with transitional flow (rough fit): 4640 s
hole diameter: 5.0 mm
hole wall area: 1.19 cm2
outgassing (rough input): 1.0e-10 Torr L/(s cm2)
wall load: 1.19e-10 Torr L/s
time with wall load: 4731 s
time with wall load and transitional flow (rough fit): 4769 s
monolayer (rough input): 1.0e+15 molecules/cm2
monolayer / trapped gas molecules: 0.36
channel volume / trapped volume: 6.8e-07
channel transit time: 0.34 ms
hole mixing time: 0.82 ms
hundredfold time at 423 K: 3833 s
atmospheric pressure: 760 Torr
Knudsen number at atmosphere: 0.0069
local conductance ratio there: 11.51
load at atmosphere: 4.68e-04 Torr L/s
hundredfold time from atmosphere (rough fit): 1452 s
trapped pressure at that time: 41.1 Torr
time from atmosphere to start (rough fit): 5207 s
Reynolds number at atmosphere: 5.57
sonic exit / inlet pressure: 0.0258
checks complete
```
